# Why vanadium makes both n-type and p-type 4H-SiC semi-insulating

## One impurity, two opposite cures

Take 4H-SiC at 300 K with $5\times10^{16}$ shallow donors and $1\times10^{16}$ shallow acceptors per cm³. It holds $3.6\times10^{16}$ free electrons per cm³, and its resistivity is 0.22 Ω cm. Add $1\times10^{17}$ vanadium atoms per cm³: the model below gives $1.2\times10^{4}$ electrons per cm³ and $6\times10^{11}$ Ω cm. Now exchange the two shallow concentrations. Without vanadium there are $5.9\times10^{15}$ holes per cm³ and 11 Ω cm; with the same vanadium, practically no carriers of either kind remain.

An impurity that only accepted electrons could not do both, nor could one that only gave them away. Vanadium does either, at two different energies, and charge neutrality decides which. These notes separate the contributions of the two levels, the number of atoms, the level depths, degeneracy, temperature and disorder.

"Semi-insulating" here means a resistivity above $10^5$ Ω cm. Energies are in eV from the conduction edge $E_C=0$; the valence edge is at $E_V=-3.23$ eV. At 300 K, $kT=25.85$ meV.

## The three charge states

A vanadium atom on a silicon site puts four of its five valence electrons into bonds. One 3d electron is left, and the centre is neutral, V⁰. It can lose that electron (V⁺) or take another (V⁻). Let $U_+,U_0,U_-$ be the energies of the three states. The levels are the energies of the added electron:

$$E_D=U_0-U_+,\qquad E_A=U_--U_0 .$$

The donor level $E_D=-1.60$ eV separates V⁺ from V⁰. The acceptor level $E_A=-0.90$ eV separates V⁰ from V⁻. They are not two orbitals to be filled independently: $E_A$ has a meaning only for a centre that already holds its first electron.

In equilibrium, a state with energy $U$, degeneracy $g$ and $m$ electrons has weight $g\,e^{-(U-mE_F)/kT}$. Dividing all weights by $e^{-(U_0-m_0E_F)/kT}$, where $m_0$ belongs to V⁰, leaves

$$w_+=g_+e^{(E_D-E_F)/kT},\quad w_0=g_0,\quad w_-=g_-e^{(E_F-E_A)/kT}.$$

For V⁺ the exponent is $-(U_+-U_0+E_F)/kT=(E_D-E_F)/kT$, because V⁺ has one electron fewer. For V⁻ it is $-(U_--U_0-E_F)/kT=(E_F-E_A)/kT$. The fractions are $f_i=w_i/(w_++w_0+w_-)$. I take $g_+=1$ (empty shell), $g_0=4$ (orbital doublet times spin, its small splittings neglected against $kT$) and $g_-=3$ (spin triplet).

With $E_F$ between the levels and several $kT$ from both, nearly every centre is neutral. All $N_V$ atoms can then accept an electron, or all can give one up. The stock is not divided into donors and acceptors beforehand.

## Neutrality fixes the Fermi level

For a uniform crystal,

$$p-n+N_D^+-N_A^-+N_V(f_+-f_-)=0 .$$

Here $N_D^+$ and $N_A^-$ are the ionized shallow dopants. To see that there is one solution, let $z=+1,0,-1$ be the charge of a centre and $\langle z\rangle=f_+-f_-$. Since $w_z\propto e^{-zE_F/kT}$, differentiating $\ln f_z=\ln w_z-\ln\sum w$ gives

$$\frac{df_z}{dE_F}=\frac{f_z}{kT}\left(-z+\langle z\rangle\right).$$

Multiply by $z$ and sum:

$$\frac{d\langle z\rangle}{dE_F}=-\frac{\langle z^2\rangle-\langle z\rangle^2}{kT}\le 0 .$$

Raising $E_F$ also raises $n$ and $N_A^-$ and lowers $p$ and $N_D^+$. The total charge therefore falls steadily and crosses zero once.

Two terms can now be weighed and dropped. In the n-type example the final Fermi level lies about 0.82 eV below the shallow donor level, itself 0.08 eV below $E_C$. The neutral fraction of these donors is about $2e^{-0.823/0.02585}\approx3\times10^{-14}$. The free electrons, $10^4$ per cm³, are negligible beside a net doping of $4\times10^{16}$. The p-type case is more extreme still. With

$$r=\frac{N_D-N_A}{N_V},$$

neutrality reduces to a count of electrons:

$$f_--f_+=r,\qquad |r|<1 .$$

## Solving for both signs at once

Set $y=e^{E_F/kT}$, $a=g_-e^{-E_A/kT}$ and $b=g_+e^{E_D/kT}$, so that $w_-=ay$ and $w_+=b/y$. Then

$$ay-\frac by=r\left(ay+g_0+\frac by\right).$$

Multiplying by $y$ and collecting powers gives

$$a(1-r)y^2-rg_0y-b(1+r)=0 .$$

The product of the roots, $-b(1+r)/[a(1-r)]$, is negative, so exactly one root is positive:

$$y=\frac{rg_0+\sqrt{r^2g_0^2+4ab(1-r^2)}}{2a(1-r)} .$$

The product $ab=g_+g_-e^{-(E_A-E_D)/kT}$ measures how readily two neutral centres turn into a V⁺ and a V⁻. The levels are 0.70 eV apart, or 27 $kT$, so this product is tiny. It is only a small correction under the root when

$$|r|\gg\frac{2\sqrt{g_+g_-}}{g_0}\,e^{-(E_A-E_D)/2kT}\approx 1\times10^{-6}.$$

**Net donors, $r>0$.** The root becomes $y=rg_0/[a(1-r)]$. Taking the logarithm, with $-kT\ln a=E_A-kT\ln g_-$,

$$E_F=E_A+kT\ln\left[\frac{g_0}{g_-}\frac{r}{1-r}\right].$$

**Net acceptors, $r<0$.** Now $rg_0=-|r|g_0$ nearly cancels the square root, and $ab$ must be kept to first order. For small $ab$ the root is $|r|g_0+2ab(1-r^2)/(|r|g_0)$. The first term cancels, and $(1-r^2)/(1-r)=1+r=1-|r|$, so $y=b(1-|r|)/(|r|g_0)$. Therefore

$$E_F=E_D+kT\ln\left[\frac{g_+}{g_0}\frac{1-|r|}{|r|}\right].$$

**Balanced shallow doping, $r=0$.** The quadratic gives $y^2=b/a$, hence

$$E_F=\frac{E_A+E_D}{2}+\frac{kT}{2}\ln\frac{g_+}{g_-}.$$

This is 1.264 eV below $E_C$ in the example. As the net doping changes sign, $E_F$ moves from one vanadium level to the other.

The n-type result can also be read without a Fermi function. Put $M$ extra electrons on $N$ centres. The number of choices is $\binom NM$, so the partition function is $Z_M=\binom NM g_-^Mg_0^{N-M}e^{-ME_A/kT}$. The chemical potential is the free-energy cost of one more electron:

$$-kT\ln\frac{Z_{M+1}}{Z_M}=E_A+kT\ln\left[\frac{g_0}{g_-}\frac{M+1}{N-M}\right].$$

For large $M$ and $N-M$ this is the same formula with $r=M/N$. The logarithmic term is thus $-T$ times the entropy gained with one more electron, which comes from the choice of charged centres and from the degeneracies. The full count, with all three charge states, was tested on 40,000 centres with $\pm16{,}000$ extra electrons at 300 K and $\pm800$ at 1500 K. With $r$ taken midway between the two electron numbers, $r=(M+\tfrac12)/N$, it agreed with the quadratic to within $10^{-4}\,kT$.

## The numbers for the two crystals

In the n-type crystal $r=0.40$, and the bracket is $(4/3)(0.4/0.6)=0.889$. Its logarithm, $-0.118$, times 25.85 meV is $-3$ meV, so $E_F=-0.903$ eV. Shallow donors have turned 40% of the vanadium into V⁻; the rest is V⁰. With the conduction-band density $N_c=1.83\times10^{19}$ cm⁻³,

$$n=N_ce^{E_F/kT}=1.83\times10^{19}\,e^{-0.903/0.02585}\approx1.2\times10^4\ \text{cm}^{-3}.$$

For an electron mobility of 800 cm²/Vs, $\rho=1/(en\mu_n)\approx6\times10^{11}$ Ω cm.

In the p-type crystal $r=-0.40$, and the bracket is $(1/4)(0.6/0.4)=0.375$. The shift is $-25$ meV, so $E_F=-1.625$ eV, or 1.605 eV above the valence edge. Shallow acceptors have taken electrons from V⁰ and left 40% of it as V⁺. With $N_v=2.51\times10^{19}$ cm⁻³, the hole density is $N_ve^{-1.605/0.02585}\approx3\times10^{-8}$ cm⁻³. The formal resistivity is $6\times10^{23}$ Ω cm, a figure weighed below.

## Contribution of each level

**Remove the acceptor level from the n-type crystal.** The vanadium can now be only V⁺ or V⁰. With $E_F$ high in the gap it is V⁰ and carries no charge. The electrons must then be balanced by the shallow dopants. For donors of degeneracy factor 2, $N_D^+=N_D/(1+n/n_1)$ with $n_1=(N_c/2)e^{-0.08/0.02585}\approx4.1\times10^{17}$ cm⁻³. Inserting this in $n+N_A=N_D^+$ and multiplying out,

$$n(n+N_A)=n_1(N_D-N_A-n).$$

The solution is $n=3.6\times10^{16}$ cm⁻³, the value without vanadium.

**Remove the donor level from the p-type crystal.** The vanadium can be only V⁰ or V⁻. With $E_F$ low in the gap it is again V⁰ and idle. By the same algebra, with acceptors 0.20 eV deep and of degeneracy factor 4,

$$p(p+N_D)=p_1(N_A-N_D-p),$$

where $p_1=(N_v/4)e^{-0.20/0.02585}\approx2.7\times10^{15}$ cm⁻³. This gives $p=5.9\times10^{15}$ cm⁻³, again as without vanadium.

**Remove the other level instead.** Taking the donor level from the n-type crystal, or the acceptor level from the p-type one, moves the computed Fermi level by less than $10^{-6}$ eV. The unused charge state has a fraction of only $3\times10^{-13}$. Each level therefore does the whole work on its own side.

## Contribution of the number of atoms

The number of atoms decides whether compensation succeeds; the level depth and the filling $r$ together decide how few carriers are left. For $0<r<1$, inserting the Fermi level in $n=N_ce^{E_F/kT}$ separates depth from filling:

$$n=N_c\,\frac{g_0}{g_-}\,\frac{r}{1-r}\,e^{E_A/kT}.$$

Raising $r$ from 0.40 to 0.99 multiplies $r/(1-r)$ by about 150. The resistivity falls by that factor, to $4\times10^9$ Ω cm, still far above the limit. At $r=1.01$ it is 10 Ω cm. Vanadium has no room for the last 1% of the electrons, and $E_F$ rises towards the shallow donors.

The p-type side fails in the same way: at $r=-0.99$ the formal resistivity is $1.5\times10^{22}$ Ω cm, and at $r=-1.01$ it is $2.6\times10^3$ Ω cm. This last value is higher than its n-type counterpart because the 0.20 eV acceptors hold most of the excess holes. With all vanadium as V⁺, the fixed positive charge is $1.1\times10^{17}$ cm⁻³, and the equation for $p$ becomes

$$p\,(p+1.1\times10^{17})=p_1(10^{15}-p).$$

It gives $p\approx2.4\times10^{13}$ cm⁻³, against an excess of $10^{15}$. The lower hole mobility, 100 cm²/Vs, adds a factor of eight.

Compensation by vanadium therefore requires

$$|N_D-N_A|<N_V ,$$

where $N_V$ counts electrically active centres. The condition concerns the net doping. For deeper acceptors the resistivity limit is a little less sharp: at a depth of 0.30 eV instead of 0.20 eV, the p-type crystal still has $1.2\times10^5$ Ω cm at $r=-1.01$, because so few of the excess holes are free. This value clears the criterion by only 20% and scales as $1/N_v$, so a somewhat larger hole mass would put it below $10^5$ Ω cm. Regions where the condition $|N_D-N_A|<N_V$ fails must not join into a continuous path between the contacts, and an adequate wafer average does not exclude such a path.

## Contribution of depth and degeneracy

The two sides are not equally insulating. The acceptor level is 0.90 eV from the conduction band, while the donor level is near midgap, at least 1.60 eV from either band. That difference accounts for most of the twelve orders of magnitude between the formal resistivities.

Near midgap the names of the types lose their usual meaning. In the p-type crystal at $r=-0.40$ the computed densities are $n=9\times10^{-9}$ and $p=2.8\times10^{-8}$ cm⁻³. Multiplied by the mobilities they give $7\times10^{-6}$ for electrons and $3\times10^{-6}$ for holes. Formally, this crystal with net shallow acceptors conducts mainly by electrons. The balance is delicate: a donor level only 0.02 eV deeper would give the larger share back to the holes, and so would a hole density-of-states mass above about 1.9 electron masses instead of the rough value 1.0 used here.

An error of 0.1 eV in the acceptor depth changes $n$ by $e^{0.1/0.02585}\approx48$ at 300 K. The n-type resistivity would lie between $1\times10^{10}$ and $3\times10^{13}$ Ω cm, without changing the verdict. The degeneracies matter less: they shift $E_F$ by $kT\ln(4/3)\approx7$ meV on the n-type side and by $-kT\ln4\approx-36$ meV on the p-type side.

## Contribution of temperature

At 600 K, with gap, levels and mobilities held fixed, the n-type resistivity is $6\times10^3$ Ω cm. The crystal is no longer semi-insulating by the chosen criterion. The vanadium is not exhausted, for the V⁻ fraction is still 0.400. The factor $e^{E_A/kT}$ has grown, and a tiny share of the trapped electrons is enough to conduct. The p-type crystal keeps $7\times10^9$ Ω cm.

The n-type crystal crosses $10^5$ Ω cm at about 520 K for fixed mobility, and at about 550 K if mobility falls as $T^{-2}$. The verdict at 600 K is less firm than these figures suggest. A level 0.1 eV deeper would raise the resistivity there by a factor of 6.9, and the mobility law by a factor of 4. Either alone leaves it below $10^5$ Ω cm; together they give about $1.7\times10^5$. Narrowing of the gap, left out here, acts the other way. It amounts to roughly 0.09 eV between 300 and 600 K; if the acceptor depth shrank by all of it, the resistivity at 600 K would fall by a factor of nearly six, and the crossing at fixed mobility would move down to about 490 K.

## Contribution of disorder

Charged centres at random positions make the band edges uneven. Let $u$ be the local shift of an electron's energy. It acts like a lowering of $E_F$ by $u$, so the mean vanadium charge rises by $vu/kT$, where $v=\langle z^2\rangle-\langle z\rangle^2=0.4-0.16=0.24$. Poisson's equation for small $u$ then reads

$$\nabla^2u=\frac{u}{\lambda^2},\qquad \lambda=\sqrt{\frac{\varepsilon kT}{e^2N_Vv}}\approx24\ \text{nm}.$$

Each charge contributes a screened potential energy of magnitude $(C/x)e^{-x/\lambda}$ at distance $x$. For relative permittivity 9.7, $C=e^2/4\pi\varepsilon\approx0.148$ eV nm. For independent positions the variances add. With $N_c^\ast=10^{17}$ cm⁻³ charged centres, dopants included,

$$\sigma^2=N_c^\ast\int_0^\infty\frac{C^2}{x^2}e^{-2x/\lambda}\,4\pi x^2dx=2\pi N_c^\ast\lambda C^2 .$$

In nanometres, $\sigma=0.148\sqrt{2\pi\times10^{-4}\times24}\approx0.018$ eV. If $u$ is Gaussian, the mean electron density at fixed $E_F$ rises by $e^{\sigma^2/2(kT)^2}\approx1.3$. At $r=0.40$ the net rise is smaller, because the $E_F$ needed to hold the same number of electrons also falls by a few meV: electrons favour vanadium sites of low energy, and the charges around a trapped electron rearrange to lower its energy further. The size of this correction depends on the filling. This is an estimate, since there is only about one charge per $\lambda^3$ and the vanadium charges are not truly independent. It suggests that at $r=0.40$ microscopic disorder matters far less than a 0.1 eV error in depth. This does not carry over to nearly full vanadium. At $r=0.99$, $v\approx0.01$ and $N_c^\ast\approx2.2\times10^{17}$ cm⁻³, so the same formulas give $\lambda\approx120$ nm, $\sigma\approx0.06$ eV and a factor of about 14. Linear screening is no longer reliable there, and $E_F$ rises instead of falling, because the few empty centres are those of high energy. The value $4\times10^9$ Ω cm at $r=0.99$ is therefore uncertain by a factor of order ten, though still far above the limit.

## What the p-type resistivity means

The p-type equilibrium densities amount to $3\times10^{-7}$ carriers, on average, in a whole wafer of 8.8 cm³. The dielectric relaxation time, $\rho\varepsilon$, would be $5\times10^{11}$ s, more than ten thousand years; for the n-type crystal it is about half a second. The figure $6\times10^{23}$ Ω cm is therefore a formal equilibrium value, not a prediction for a measurement. Leakage, stray light or any slow departure from equilibrium would outweigh it.

The charge states are on firmer ground. The relation $f_--f_+=r$ is a count of electrons, and the V⁺ fraction is already 0.400 at 600 K. If electron exchange freezes during cooling below that temperature, the frozen V⁺ and V⁰ fractions are the ones equilibrium would give at 300 K. The minority state is not: the V⁻ fraction is $2\times10^{-7}$ at 600 K against $3\times10^{-13}$ at 300 K.

## Beside real substrates

The vanadium concentration, level positions and masses used here are rough typical values for vanadium-doped 4H-SiC. Reported acceptor depths differ by 0.1 eV or more, and the inequivalent silicon sites are merged into one. The electron mobility suits lightly doped material; with $10^{17}$ charged centres per cm³ it may be lower by a factor of order two, which raises the n-type resistivity by that factor. Uniform, fully active doping is a critical assumption: going from $r=0.99$ to $r=1.01$ lowers the n-type resistivity from $4\times10^9$ to 10 Ω cm. Other deep defects also enter the neutrality sum and can shift the limits by up to their own concentration times the number of charges each can take. The numerical output below gives the remaining values.

## Computed results

```
temperature 300 K, kT = 25.85 meV, gap 3.23 eV
V acceptor level: 0.90 eV below conduction edge
V donor level: 1.60 eV below conduction edge
V donor level: 1.63 eV above valence edge
shallow donor depth 0.08 eV, shallow acceptor depth 0.20 eV
degeneracies V+, V0, V-: 1, 4, 3
masses: electron 0.39 (3 valleys), hole 1.0 m_e
mobilities: electron 800, hole 100 cm2/Vs
N_c = 1.834e+19 cm^-3
N_v = 2.509e+19 cm^-3
vanadium 1.0e+17, majority dopant 5.0e+16, minority 1.0e+16 cm^-3
r = +/-0.40; semi-insulating above 1e+05 ohm cm
n-type: E_F 0.9030 eV below E_C, 2.3270 eV above E_V
n-type: V+ 2.936e-13, V0 0.6000, V- 4.000e-01 (fractions)
n-type: n = 1.24e+04, p = 2.03e-20 cm^-3
n-type: equilibrium resistivity 6.30e+11 ohm cm
p-type: E_F 1.6254 eV below E_C, 1.6046 eV above E_V
p-type: V+ 4.000e-01, V0 0.6000, V- 2.936e-13 (fractions)
p-type: n = 9.09e-09, p = 2.77e-08 cm^-3
p-type: equilibrium resistivity 6.21e+23 ohm cm
r = 0: E_F 1.2642 eV below E_C
n-type, acceptor level removed: E_F 0.161 eV below E_C, n = 3.60e+16 cm^-3, 2.17e-01 ohm cm
p-type, donor level removed: E_F 0.216 eV above E_V, p = 5.88e+15 cm^-3, 1.06e+01 ohm cm
sweep r = -1.01: E_F 2.872 eV below E_C, 2.57e+03 ohm cm
sweep r = -0.99: E_F 1.755 eV below E_C, 1.52e+22 ohm cm
sweep r = -0.40: E_F 1.625 eV below E_C, 6.21e+23 ohm cm
sweep r = +0.00: E_F 1.264 eV below E_C, 7.35e+17 ohm cm
sweep r = +0.40: E_F 0.903 eV below E_C, 6.30e+11 ohm cm
sweep r = +0.99: E_F 0.774 eV below E_C, 4.24e+09 ohm cm
sweep r = +1.01: E_F 0.260 eV below E_C, 9.88e+00 ohm cm
largest counting-test error 6.2e-05 kT
Boltzmann error without vanadium, n-type: 6.9e-04
600 K n-type: 6.14e+03 ohm cm, V- fraction 0.4000 (fixed mobility)
600 K p-type: 6.56e+09 ohm cm, V+ fraction 0.4000 (fixed mobility)
n-type limit temperature, fixed mobility: 522 K
n-type limit temperature, mobility as T^-2: 554 K
n-type, acceptor 0.1 eV shallower: 1.32e+10 ohm cm
n-type, acceptor 0.1 eV deeper: 3.02e+13 ohm cm
factor in n for 0.1 eV at 600 K: 6.9
relative permittivity 9.7; charged centres 1.00e+17 cm^-3
screening length by vanadium, n-type: 24.0 nm
rms potential fluctuation, n-type: 18.2 meV
mean-density factor from fluctuation: 1.28
dielectric relaxation time, n-type: 5.41e-01 s
dielectric relaxation time, p-type: 5.34e+11 s
mean free carriers in a 8.8 cm3 wafer, p-type: 3.3e-07
```
